# The sine law for ledge-driven regrowth of silicon

## What goes wrong without the law

An amorphous silicon layer on a crystal regrows during annealing as the crystal–amorphous interface advances through it. Suppose that growth takes place at ledges on (111) terraces, and that the regrowth time is known for a (110) surface. What is it for a (100) surface?

If orientation is ignored, the two times are equal. If the growth rate is calculated along the terrace normal and taken for the interface velocity, (100) comes out twice as fast as (110). Both answers are wrong for this model, in which the ratio is $\sqrt2$. The second error comes from measuring a displacement along the wrong direction, which turns a sine into a tangent.

## The model and its conventions

Let $\mathbf n$ be the unit normal of the interface, averaged over many ledges and pointing into the amorphous layer. Let $\mathbf t$ be the unit normal of the terraces, and $\theta$ the angle between the two, with $0<\theta<90^\circ$. The velocity $V$ is the displacement of the mean interface along $\mathbf n$ per unit time. Four assumptions define the model.

1. The interface consists of (111) terraces joined by parallel ledges that all step down in the same direction.
2. Atoms join the crystal at ledges only. No new layer nucleates on a terrace.
3. Each ledge moves along its terrace, perpendicular to its own line, with the same speed $u$, whatever the terrace width and the direction of the ledge.
4. The terraces belong to the {111} plane nearest in angle to the interface.

The result is then

$$V=u\sin\theta .$$

Geometry supplies the factor $\sin\theta$. That $u$ is constant, and that the nearest plane supplies the terraces, are statements about kinetics that geometry cannot prove.

## Directions and ledge height

Let $\mathbf m$ be the unit vector in the terrace along which the ledges advance. It is the part of $\mathbf n$ lying in the terrace, scaled to unit length. Since $\mathbf n\cdot\mathbf t=\cos\theta$, that part is $\mathbf n-\cos\theta\,\mathbf t$, and its squared length is

$$1-2\cos^2\theta+\cos^2\theta=\sin^2\theta .$$

Division by $\sin\theta$ gives $\mathbf m$, so that

$$\mathbf n=\cos\theta\,\mathbf t+\sin\theta\,\mathbf m .$$

The ledge height $h$ is one (111) bilayer. The lattice translations of silicon are sums of vectors such as $(a/2)(0,1,1)$, where $a$ is the cubic lattice parameter. The projection of this vector on $\mathbf t=(1,1,1)/\sqrt3$ is

$$\frac a2\,\frac{1+1}{\sqrt3}=\frac a{\sqrt3}.$$

The other basic translations, $(a/2)(1,0,1)$ and $(a/2)(1,1,0)$, have the same projection, so equivalent atoms lie in planes a distance $h=a/\sqrt3$ apart. The second atom of the basis is displaced by $(a/4)(1,1,1)$, whose projection is $\sqrt3a/4=3h/4$. Its plane therefore lies $h/4$ below the next plane of first atoms, and these two close planes form the bilayer.

## Counting ledges

Walk along the interface across the ledges, in the downhill direction. The unit vector of this walk is

$$\mathbf e=\cos\theta\,\mathbf m-\sin\theta\,\mathbf t .$$

It lies in the mean interface, because $\mathbf e\cdot\mathbf n=\cos\theta\sin\theta-\sin\theta\cos\theta=0$. Over a distance $D$ the height along $\mathbf t$ falls by $D\sin\theta$. If $N$ ledges are crossed, this fall is also $Nh$. Hence

$$\frac ND=\frac{\sin\theta}{h}.$$

The same walk covers a distance $D\cos\theta$ along $\mathbf m$, shared among $N$ terraces. The mean terrace width is

$$w=\frac{D\cos\theta}{N}=h\cot\theta .$$

The ledge density is counted per length of the inclined interface, whereas $w$ is measured within the terrace. Thus $1/w=\tan\theta/h$ is not the density that multiplies an interface area.

## The swept volume

Take a piece of interface of length $D$ across the ledges and width $W$ along them. In a short time $d\tau$ each ledge advances by $u\,d\tau$. Every level of the riser, from its foot to its top, moves by this same amount, so the cross-section swept is $h\,u\,d\tau$ even if the riser is inclined. The $N$ ledges crystallize the volume

$$d\Omega=N\,W\,h\,u\,d\tau .$$

The mean interface has area $DW$ and moves by $V\,d\tau$ along its normal, so also

$$d\Omega=D\,W\,V\,d\tau .$$

Equating the two and inserting the ledge density gives

$$V=\frac ND\,h\,u=\frac{\sin\theta}{h}\,h\,u=u\sin\theta .$$

The height cancels: higher ledges would each add more crystal, but proportionally fewer of them would be needed for the same tilt. (If $u$ itself depended on ledge height, $h$ would re-enter through $u$.)

## Where a tangent appears

Let $s$ be the coordinate along $\mathbf m$ and $q$ that along $\mathbf t$. The mean interface is the line $s\sin\theta+q\cos\theta=c$. When all ledges advance, the pattern shifts by $u\tau$ along $s$, and the line becomes

$$(s-u\tau)\sin\theta+q\cos\theta=c .$$

Solved for the height, this reads

$$q=\frac{c}{\cos\theta}-s\tan\theta+u\tau\tan\theta .$$

At fixed $s$ the crystal therefore thickens along the terrace normal at the rate $u\tan\theta$. This is a correct rate, but not the interface velocity. A plane that rises by $\Delta q$ along $\mathbf t$ moves by $\Delta q\cos\theta$ along its own normal, so

$$V=u\tan\theta\cos\theta=u\sin\theta .$$

The two rates differ by the factor $1/\cos\theta$. For small angles both tend to $u\theta$, with $\theta$ in radians, and the distinction disappears. At (211), where $\theta=19.5^\circ$, the tangent is already 6% above the sine, and at (100) it is 73% above.

The geometry was tested on a diamond lattice by moving ledges across it and counting the atoms they passed inside a cylinder along $\mathbf n$. Converted to a displacement and divided by the ledge advance, the count gives 0.333 for (211), where the sine is 0.333 and the tangent 0.354. For (100) it gives 0.814 against a sine of 0.816. Over the five orientations tried, the count departs from the sine by at most about 0.3% of the sine. The count confirms the conversion from ledge motion to interface motion. It cannot confirm that real ledges share one speed, because that speed was imposed.

## Uneven ledges

Real ledges need be neither equally spaced nor equally high. Let ledge $k$ have height $h_k$ and speed $u_k$. The total fall over $D$ is now

$$\sum_k h_k=D\sin\theta ,$$

and the volume balance, divided by $W\,d\tau$, is

$$DV=\sum_k h_ku_k .$$

Eliminating $D$ gives

$$V=\bar u\,\sin\theta,\qquad \bar u=\frac{\sum_k h_ku_k}{\sum_k h_k}.$$

The spacings have dropped out. The speeds are those at the instant considered: if fast ledges catch slow ones and cannot pass them, $\bar u$ falls with time although $\theta$ stays the same. The mean speed is weighted by height, because a high ledge crystallizes more material for the same advance. A numerical test used 40 unevenly spaced ledges of unequal height and speed, at a mean angle of $34.0^\circ$. The weighted mean speed was 1.0058 in model units, and the integrated swept area gave $V=0.5627$, in agreement with the formula.

This form shows what the sine law requires: $\bar u$ must not change with $\theta$. A contrary case makes the point. Suppose that each ledge needs a fixed time $\tau_0$ to cross one terrace, however wide, so that $u=w/\tau_0=h\cot\theta/\tau_0$. Then

$$V=\frac{h\cot\theta}{\tau_0}\sin\theta=\frac h{\tau_0}\cos\theta .$$

The geometry is unchanged, yet the velocity now falls with increasing misorientation. Ledges on (111) terraces do not by themselves imply a sine law; ledges of constant speed do.

## Finding the nearest {111} plane

In the cube axes the {111} normals are $(\pm1,\pm1,\pm1)/\sqrt3$. The eight sign choices form four pairs of opposite vectors, hence four planes. The nearest plane has the largest $|\mathbf n\cdot\mathbf t|$, which is reached when each sign matches that of the corresponding component of $\mathbf n$:

$$\cos\theta=\frac{|n_x|+|n_y|+|n_z|}{\sqrt3}.$$

Define $P=|n_xn_y|+|n_yn_z|+|n_zn_x|$. Because $n_x^2+n_y^2+n_z^2=1$, the square of the numerator is $1+2P$. Therefore

$$\sin^2\theta=1-\frac{1+2P}{3}=\frac{2}{3}(1-P),$$

and the velocity for any orientation is

$$V=u\sqrt{\tfrac23\,(1-P)} .$$

This expression was tested against a direct search over the four planes for 200,000 random directions.

Why the nearest plane? The same flat interface can be described as a staircase on any of the four that is not perpendicular to it. For (311) the angles to them are $29.5^\circ$, $58.5^\circ$ (twice) and $80.0^\circ$, and the corresponding ledge densities $\sin\theta/h$ are 1.57, 2.72 (twice) and 3.14 per nm. The nearest plane gives the fewest ledges, since the sine increases up to $90^\circ$. It is thus the description in which the terraces are widest and most like real (111) facets. This makes assumption 4 reasonable without proving it. The choice matters: with the same $u$, terraces at $58.5^\circ$ would give a velocity $2.72/1.57=1.73$ times as large.

## The slowest and fastest orientations

The quantity $P$ lies between 0 and 1. It vanishes when two components of $\mathbf n$ are zero, which is a {100} surface. Its upper limit follows from

$$1-P=\tfrac12\left[(|n_x|-|n_y|)^2+(|n_y|-|n_z|)^2+(|n_z|-|n_x|)^2\right]\ge0 ,$$

with equality when the three magnitudes are equal, which is a {111} surface. The model velocity therefore runs from zero at {111} to $\sqrt{2/3}\,u$ at {100}, where $\theta=54.7^\circ$. No surface is farther than this from all {111} planes.

Near {100} the maximum is a cusp. Tilt the normal from [100] towards [010] by a small angle $\delta$, so that $\mathbf n=(\cos\delta,\sin\delta,0)$. Then $P=|\sin\delta|\cos\delta\approx|\delta|$, and

$$\frac{V(\delta)}{V(0)}=\sqrt{1-P}\approx1-\frac{|\delta|}{2}.$$

The loss is linear in $|\delta|$ because the nearest {111} plane changes as the tilt passes through zero. For $\delta=5^\circ=0.0873$ rad the linear estimate is 0.956, which agrees with the full formula to three digits. A smooth maximum would have no linear term.

## Where the model stops being reliable

**Close to {111}.** As $\theta\to0$ the terraces widen without limit and the predicted velocity vanishes. A real (111) interface can still advance if new bilayers nucleate on its terraces. Let $J$ be the number of such nuclei per unit area and time. A ledge crosses a terrace in the time $w/u$. A nucleus spreading at a similar speed reaches a distance of order $w$ in that time, so the relevant patch has area of order $w^2$. Nucleation is negligible if fewer than about one nucleus appears there:

$$J\,w^2\,\frac wu\ll1 .$$

With $w=h\cot\theta$ this becomes

$$\tan\theta\gg\left(\frac{Jh^3}{u}\right)^{1/3}.$$

This is an order-of-magnitude condition. It shows that the sine law needs a minimum misorientation, set by the competition between nucleation and ledge motion.

**Close to {100}.** Here the terraces become too narrow. For silicon $h=0.314$ nm, and at (100) the formal width is $w=h\cot\theta=0.222$ nm. The atomic repeat distance within a (111) plane is $a/\sqrt2=0.384$ nm, so the "terrace" is narrower than one repeat. In addition, all four {111} planes are equally near. The volume count remains valid as bookkeeping, but there is little reason to expect such crowded ledges to move independently at the speed of isolated ones. The value at {100} is best read as an extrapolation of the law from smaller angles. At (110), where $w=0.443$ nm, the terraces are scarcely wider than one repeat, and the same caution applies. Two {111} planes are equally near there, so a real interface may carry terraces of both, contrary to assumption 1.

## Worked example

Take a ledge speed $u=0.10$ nm/s and an amorphous layer 100 nm thick, measured along $\mathbf n$. Both are round model inputs. The speed is held constant during the anneal, as it might be at fixed temperature in a uniform layer.

For (100), $P=0$, so

$$\sin\theta=\sqrt{2/3}=0.816,\qquad V=0.10\times0.816=0.082\ \text{nm/s}.$$

The regrowth time is 100 nm divided by $V$, or about 1220 s (20 minutes).

For (110), $\mathbf n=(1,1,0)/\sqrt2$ and $P=1/2$. Then

$$\sin\theta=\sqrt{1/3}=0.577,\qquad V=0.058\ \text{nm/s},$$

and the time is about 1730 s (29 minutes).

For (311), $\mathbf n=(3,1,1)/\sqrt{11}$ and $P=(3+1+3)/11=7/11$. Hence $\sin^2\theta=(2/3)(4/11)=8/33$.

For (211), $\mathbf n=(2,1,1)/\sqrt6$ and $P=(2+1+2)/6=5/6$. Hence $\sin^2\theta=(2/3)(1/6)=1/9$.

| Surface | $\theta$ (degrees) | $V$ (nm/s) | $w$ (nm) | Time (s) |
|---|---|---|---|---|
| (100) | 54.7 | 0.082 | 0.22 | 1220 |
| (110) | 35.3 | 0.058 | 0.44 | 1730 |
| (311) | 29.5 | 0.049 | 0.55 | 2030 |
| (211) | 19.5 | 0.033 | 0.89 | 3000 |

The times increase as the surface approaches {111}, because fewer ledges cross each unit length of interface. The ledges themselves move no more slowly.

The ratio of the first two velocities is

$$\frac{V(100)}{V(110)}=\frac{\sqrt{2/3}}{\sqrt{1/3}}=\sqrt2\approx1.41 .$$

It contains neither $u$ nor $h$, and so offers a check of the model against experiment that needs no fitted speed. A measured ratio clearly different from 1.41, at equal temperature, purity and stress, would mean that at least one of the four assumptions fails for these surfaces. The common ledge speed would be the first to question. The terraces are very narrow, and the two surfaces also have different kinds of ledge. On (111) terraces the (100) ledges advance along $[2\bar1\bar1]$ and the (110) ledges along $[11\bar2]$. The threefold symmetry about $[111]$ turns the second direction into $[\bar211]$, which is the reverse of the first. An atom joining a straight ledge makes two bonds to the crystal in the first case but only one in the second, so there is no reason to expect equal speeds. The ratio $\sqrt2$ is thus a result of the model, not a value to rely on for real silicon. The remaining values are in the numerical output below.

## Computed results

```
Atom count: normal displacement / ledge displacement (no unit)
  (100): counted 0.8140, sine 0.8165, tangent 1.4142
  (110): counted 0.5785, sine 0.5774, tangent 0.7071
  (311): counted 0.4915, sine 0.4924, tangent 0.5657
  (211): counted 0.3332, sine 0.3333, tangent 0.3536
  (0.9 0.35 0.2): counted 0.5285, sine 0.5285, tangent 0.6226
Irregular train: 40 ledges, angle 34.019 degrees
  equal speeds: weighted mean speed 1.0000, integrated V 0.5595, formula 0.5595 (model units)
  unequal speeds: weighted mean speed 1.0058, integrated V 0.5627, formula 0.5627 (model units)
Largest sampled angle: 54.617 degrees; at (100): 54.736 degrees
Silicon lattice parameter a: 0.54310 nm
Bilayer ledge height h: 0.31356 nm
In-plane atomic repeat a/sqrt(2): 0.3840 nm
Chosen ledge speed u: 0.10 nm/s
Chosen amorphous thickness: 100 nm
(100): theta 54.736 degrees, sine 0.8165
  V 0.08165 nm/s, terrace width 0.2217 nm, regrowth time 1224.7 s
5 deg off (100): theta 51.283 degrees, sine 0.7802
  V 0.07802 nm/s, terrace width 0.2514 nm, regrowth time 1281.6 s
(110): theta 35.264 degrees, sine 0.5774
  V 0.05774 nm/s, terrace width 0.4434 nm, regrowth time 1732.1 s
(311): theta 29.496 degrees, sine 0.4924
  V 0.04924 nm/s, terrace width 0.5543 nm, regrowth time 2031.0 s
(211): theta 19.471 degrees, sine 0.3333
  V 0.03333 nm/s, terrace width 0.8869 nm, regrowth time 3000.0 s
V(100)/V(110): 1.4142 (no unit)
V(5 deg off (100))/V(100): 0.9556 (no unit)
Relative loss of V per radian of tilt at (100): 0.5000
(311) described by each {111} variant:
  (111): angle 29.496 degrees, ledge density 1.5702 per nm
  (-111): angle 79.975 degrees, ledge density 3.1405 per nm
  (1-11): angle 58.518 degrees, ledge density 2.7197 per nm
  (11-1): angle 58.518 degrees, ledge density 2.7197 per nm
```
